# Dynamic localisation and quasi-energy band collapse

An electron in one tight-binding band, driven by a uniform field that oscillates as a cosine, has a quasi-energy band whose width is set by a Bessel function. At each zero of that function the band is flat, and every wave packet built from the band returns to its initial form after each drive period. This page derives the result twice, first in time and then as a static matrix problem.

## Model and conventions

The model system is a GaAs/AlGaAs superlattice with period $d=$ 10 nm, driven at $f=\omega/2\pi=$ 1 THz. One miniband is kept, with one Wannier state $|m\rangle$ per period, centred at $x=md$. Neighbouring states are coupled by $-V$, where $V=$ 1 meV is an assumed value. Without a field the band is

$$E(k)=-2V\cos kd ,$$

whose width $W$ is four times $V$.

The electron has charge $-e$, with $e>0$. The field along the growth axis is $F(t)=F_{dc}+F_0\cos\omega t$, so the potential energy at site $m$ is $+eF(t)md$. The amplitudes $c_m(t)$ obey

$$i\hbar\dot c_m=eF(t)\,md\,c_m-V(c_{m+1}+c_{m-1}).\qquad(1)$$

The dc field is either absent or resonant:

$$eF_{dc}d=n\hbar\omega,\quad n=0,1,2,\dots,\qquad K=\frac{eF_0d}{\hbar\omega}.$$

With $T=2\pi/\omega$, a Floquet state satisfies $\psi(t+T)=e^{-i\varepsilon T/\hbar}\psi(t)$. This defines the quasi-energy $\varepsilon$ up to integer multiples of $\hbar\omega$. The result to be derived is

$$\boxed{\;\varepsilon(k)=-2V(-1)^nJ_n(K)\cos kd\pmod{\hbar\omega}\;}\qquad(2)$$

The width of the branch written in (2) is $W|J_n(K)|$. For $n=0$ the band is $-2VJ_0(K)\cos kd$.

## Derivation 1: follow the moving wave vector

**Step 1: solve the equation of motion.** Try a Bloch wave whose wave vector changes with time:

$$c_m(t)=e^{ik(t)md}\,e^{-i\varphi(t)},\qquad k(0)=k,\quad \varphi(0)=0 .$$

Inserting this in (1) and dividing by $c_m$ gives

$$-\hbar\dot k\,md+\hbar\dot\varphi=eF(t)\,md-2V\cos k(t)d .$$

This must hold for every $m$. The terms proportional to $m$ and the terms independent of $m$ therefore match separately:

$$\hbar\dot k=-eF(t),\qquad \hbar\dot\varphi=E(k(t)).$$

**Step 2: integrate the wave vector.** For the field above,

$$k(t)d=kd-n\omega t-K\sin\omega t .$$

After one period $k(T)=k-2\pi n/d$. The difference is a reciprocal lattice vector, so $e^{ik(T)md}=e^{ikmd}$ at every site. The wave has returned to itself up to the phase $\varphi(T)$. The same holds from any $t$ to $t+T$, because $E(k(t))$ has period $T$. The wave is thus a Floquet state with

$$\varepsilon(k)=\frac{\hbar\varphi(T)}{T}=\frac1T\int_0^T E(k(t))\,dt .$$

**Step 3: take the average.** With $\theta=\omega t$,

$$\varepsilon(k)=-2V\,\mathrm{Re}\left[e^{ikd}\,\frac1{2\pi}\int_0^{2\pi}e^{-i(n\theta+K\sin\theta)}d\theta\right].$$

Bessel's integral is

$$J_n(z)=\frac1{2\pi}\int_0^{2\pi}e^{i(z\sin\theta-n\theta)}d\theta .$$

Setting $z=-K$ shows that the integral in the bracket, with its prefactor, is $J_n(-K)=(-1)^nJ_n(K)$. This is real, and (2) follows.

## Derivation 2: diagonalise sites and harmonics

This route uses neither a moving wave vector nor a time average of the energy. It turns (1) into a static eigenvalue problem.

**Step 1: expand in harmonics.** Write a Floquet state as

$$c_m(t)=e^{-i\varepsilon t/\hbar}\sum_p a_{m,p}\,e^{-ip\omega t}.$$

Equation (1) becomes

$$\varepsilon a_{m,p}=(nm-p)\hbar\omega\,a_{m,p}+\frac{mK\hbar\omega}{2}(a_{m,p+1}+a_{m,p-1})-V(a_{m+1,p}+a_{m-1,p}).\qquad(3)$$

**Step 2: solve the isolated sites.** Set $V=0$. The recurrence

$$\frac z2\,[J_{\nu+1}(z)+J_{\nu-1}(z)]=\nu J_\nu(z),$$

with $z=mK$ and $\nu=p-q$, shows that $a_{m,p}=J_{p-q}(mK)$ solves (3) for each integer $q$. Its eigenvalue is $(nm-q)\hbar\omega$.

**Step 3: restore the hopping.** Comparing coefficients in $e^{iy\sin\theta}e^{-ix\sin\theta}=e^{i(y-x)\sin\theta}$ gives the addition theorem

$$\sum_r J_r(x)J_{r+s}(y)=J_s(y-x).$$

For $x=y$ the sum is $\delta_{s0}$, so the site solutions are orthonormal, and they form a complete set of harmonics at each site. Expand $a_{m,p}=\sum_q b_{m,q}J_{p-q}(mK)$. The hopping element from $(m+1,q')$ to $(m,q)$ is then $-VJ_{q-q'}(K)$. The element from $(m-1,q')$ is $-VJ_{q'-q}(K)$.

Now label the states by $s=q-nm$, so that the site energy is $-s\hbar\omega$ on every site. The matrix no longer depends on $m$, and $b_{m,q}=e^{ikmd}\beta_s$ reduces it to

$$\varepsilon\beta_s=-s\hbar\omega\,\beta_s+\sum_{s'}g_{s-s'}\beta_{s'},$$

$$g_l=-V\left[e^{ikd}J_{l-n}(K)+e^{-ikd}J_{-l-n}(K)\right].$$

**Step 4: remove the off-diagonal elements.** Let $D$ multiply $\beta_s$ by $s$, and let $(R\beta)_s=\beta_{s-1}$. The matrix is

$$M=-\hbar\omega D+\sum_l g_lR^l,\qquad [D,R^l]=lR^l .$$

Choose

$$A=-\sum_{l\ne0}\frac{g_l}{l\hbar\omega}R^l .$$

Since $g_{-l}=g_l^*$, the operator $A$ is anti-Hermitian and $e^A$ is unitary. All powers of $R$ commute, so the commutator series stops after one term:

$$e^ADe^{-A}=D+[A,D]=D+\sum_{l\ne0}\frac{g_l}{\hbar\omega}R^l .$$

Multiplying by $-\hbar\omega$ and adding the hopping part gives

$$e^AMe^{-A}=-\hbar\omega D+g_0 .$$

The eigenvalues are $g_0-s\hbar\omega$ with integer $s$. They describe one quasi-energy modulo $\hbar\omega$, namely

$$g_0=-2VJ_{-n}(K)\cos kd=-2V(-1)^nJ_n(K)\cos kd .$$

This is (2) again, with no expansion in $V/\hbar\omega$.

## What the collapse means

Define $V_n=(-1)^nVJ_n(K)$, so that $\varepsilon(k)=-2V_n\cos kd$. Start the electron on site $m=0$ and wait $N$ whole periods, a time $\tau=NT$. With $\kappa=kd$, the amplitudes are

$$c_m(\tau)=\frac1{2\pi}\int_{-\pi}^{\pi}e^{im\kappa}e^{-i\varepsilon\tau/\hbar}d\kappa .$$

A factor $m$ becomes a derivative with respect to $\kappa$ after integration by parts. Parseval's theorem then gives

$$\langle m^2\rangle=\frac1{2\pi}\int_{-\pi}^{\pi}\left(\frac{\tau}{\hbar}\frac{d\varepsilon}{d\kappa}\right)^2d\kappa=\frac{2V_n^2\tau^2}{\hbar^2}.\qquad(4)$$

The root-mean-square spread grows linearly in the number of periods, at a rate proportional to $|J_n(K)|$. If $J_n(K)=0$, all Bloch waves acquire the same phase factor, 1, in a period. The one-period evolution operator is then the identity on the band. This is dynamic localisation: the packet may move during a period, but it is restored at the end.

## Numbers for the model superlattice

The photon energy is $\hbar\omega=$ 4.14 meV. It exceeds the field-free width $W=$ 4.00 meV. Since $|J_n(K)|\le1$, the branch (2) fits into one quasi-energy interval of length $\hbar\omega$ without folding.

Without a dc field, the first two collapses are at $K=$ 2.405 and 5.520. With $F_0=K\hbar\omega/(ed)$, the field amplitudes inside the superlattice are 9.95 kV/cm and 22.8 kV/cm. The $n=1$ resonance needs $F_{dc}=$ 4.14 kV/cm.

| $K$ | $F_0$ (kV/cm) | width, $n=0$ (meV) | width, $n=1$ (meV) |
|---|---|---|---|
| 0 | 0 | 4.00 | 0 |
| 1 | 4.14 | 3.06 | 1.76 |
| 2.405 | 9.95 | 0 | 2.08 |
| 3.832 | 15.8 | 1.61 | 0 |

The first row shows that the resonant dc field alone gives a flat band, since $J_1(0)=0$. Adding the ac field gives the width $W|J_1(K)|$, which is nonzero except at the further zeros of $J_1$, such as $K=$ 3.832. At the first zero of $J_0$, the driven band is flat for $n=0$ but not for $n=1$.

For $n=0$, equation (4) gives a root-mean-square spread after ten periods of 21.5 sites at $K=0$ and 16.4 sites at $K=1$. At the first collapse it is zero.

## What each route assumes

**Both routes** assume:

- an infinite periodic lattice and a spatially uniform field;
- a single band, with no field-induced coupling to other bands;
- orthonormal Wannier states with nearest-neighbour hopping;
- one electron, without scattering or interactions;
- a dc field that satisfies $eF_{dc}d=n\hbar\omega$ with integer $n$.

**Derivation 1** uses translation symmetry to keep the electron in a Bloch wave. Its first step holds for any time dependence of the uniform field. Periodicity and resonance enter when the wave vector must return modulo $2\pi/d$. The cosine form enters when the average is turned into a Bessel function.

**Derivation 2** assumes a periodic drive from the start, because it expands in harmonics. It uses the cosine form in the recurrence for the isolated sites. Resonance enters through the integer label $s=q-nm$, and translation symmetry enters when the matrix is reduced to one $k$.

The nearest-neighbour premise matters for the collapse. A second-neighbour coupling $-V_2$ adds $-2V_2\cos2kd$ to $E(k)$. For $n=0$, the average in Derivation 1 turns this into $-2V_2J_0(2K)\cos2kd$. In Derivation 2 the same factor comes from the addition theorem with $y-x=\pm2K$. At the first zero of $J_0(K)$, the nearest-neighbour term vanishes but the second-neighbour term remains. Its width is 0.238 times the width it has without the drive.